# A Single Grid Node Is Not a Mesh-Independent Point Contact: a numerical check

```python
# RESULT UNDER TEST: one node of a bulk cubic resistor lattice (spacing h,
# bond resistance rho/h) has resistance g0*rho/h to infinity, like a sphere
# of radius h/(4 pi g0) = 0.315 h. It therefore diverges as h -> 0, while a
# contact of fixed physical size has a finite limit.
# Symbols: rho resistivity; g lattice Green function in units of rho/h;
# a contact radius; L half-width of a grounded box; N = L/h.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ive

pi = np.pi

# ---- Infinite-lattice Green function g(x,y,0) from its time integral ----
t_end = 1.0e7
log_t = np.linspace(-25.0, np.log(t_end), 1201)
t = np.exp(log_t)
weight = t * (log_t[1] - log_t[0])
weight[[0, -1]] *= 0.5
bessel = ive(np.arange(33)[:, None], 2 * t[None, :])
tail = 2 / np.sqrt(t_end) / (4 * pi) ** 1.5
g = (bessel * (weight * bessel[0])) @ bessel.T + tail
g0, g1 = g[0, 0], g[1, 0]
assert abs(6 * (g0 - g1) - 1) < 1e-7
axis_coefficient = (4 * pi * 20 * g[20, 0] - 1) * 20**2
assert abs(axis_coefficient - 0.25) < 0.02


# ---- Direct Kirchhoff solution in a grounded box ----
def box_resistance(N, surface=None, contact_radius=0):
    """Resistance in units of rho/h; conjugate gradients on Kirchhoff's law.
    surface None: full cube. 'vertex': nodes lie on the insulating surface.
    'cell': insulating surface lies half a spacing above the top nodes.
    All contact nodes share one potential."""
    width = 2 * N - 1
    depth = width if surface is None else N
    lateral_bond = np.ones(depth)
    if surface == "vertex":
        lateral_bond[0] = 0.5
    x = np.arange(width) - (N - 1)
    inside = x[:, None] ** 2 + x[None, :] ** 2 <= contact_radius**2
    contact = np.zeros((width, width, depth), dtype=bool)
    contact[:, :, N - 1 if surface is None else 0] = inside

    def net_outflow(v):
        p = np.pad(v, 1)
        side = (4 * v - p[:-2, 1:-1, 1:-1] - p[2:, 1:-1, 1:-1]
                - p[1:-1, :-2, 1:-1] - p[1:-1, 2:, 1:-1])
        up = v - p[1:-1, 1:-1, :-2]
        if surface is not None:
            up[:, :, 0] = 0.0
        flow = side * lateral_bond + up + v - p[1:-1, 1:-1, 2:]
        flow[contact] = flow[contact].mean()
        return flow

    residual = contact / contact.sum()
    direction = residual.copy()
    voltage = np.zeros_like(residual)
    norm = np.sum(residual**2)
    for _ in range(2000):
        flow = net_outflow(direction)
        step = norm / np.sum(direction * flow)
        voltage += step * direction
        residual = residual - step * flow
        new_norm = np.sum(residual**2)
        if new_norm < 1e-20:
            break
        direction = residual + (new_norm / norm) * direction
        norm = new_norm
    assert new_norm < 1e-20
    return voltage[contact].mean()


full10, full20 = box_resistance(10), box_resistance(20)
g0_kirchhoff = 2 * full20 - full10     # removes the 1/N effect of the walls
assert abs(g0_kirchhoff - g0) < 1e-4

# Continuum images of a source centred in a grounded cube: alternating charges
M = 30
n = np.arange(-M, M + 1)
sign_weight = np.where(n % 2 == 0, 1.0, -1.0)
sign_weight[[0, -1]] *= 0.5
distance = np.sqrt(n[:, None, None]**2 + n[None, :, None]**2 + n**2)
distance[M, M, M] = np.inf
madelung = -np.sum(sign_weight[:, None, None] * sign_weight[None, :, None]
                   * sign_weight / distance)
wall_coefficient = madelung / (8 * pi)
wall_kirchhoff = (g0 - full20) * 20
assert abs(wall_kirchhoff / wall_coefficient - 1) < 0.01

# Surface nodes in the two common boundary schemes
vertex = {N: box_resistance(N, "vertex") for N in (5, 10, 20)}
surface_vertex = 2 * vertex[20] - vertex[10]
surface_cell = 2 * box_resistance(20, "cell") - box_resistance(10, "cell")
assert abs(surface_vertex - 2 * g0) < 2e-4
assert abs(surface_cell - (g0 + g1)) < 1e-3


# ---- Continuum disc: potential from its edge-peaked current density ----
def disc_potential(r):
    """Potential at radius r, units rho*I/a, for a disc of unit radius."""
    total, angles = 0.0, (np.arange(64) + 0.5) * 2 * pi / 64
    for angle in angles:
        b = r * np.cos(angle)
        root = np.sqrt(b * b + 1 - r * r)
        far, back = root - b, root + b
        total += quad(lambda s: 1 / np.sqrt(s + back), 0, far,
                      weight="alg", wvar=(0, -0.5))[0]
    return total * (2 * pi / 64) / (2 * pi) / (2 * pi)


for r in (0.0, 0.4, 0.8):
    assert abs(disc_potential(r) - 0.25) < 1e-6


# ---- Disc resolved by many equipotential nodes on the surface ----
def lattice_disc(m):
    """Half-space resistance in rho/h of the nodes within m spacings."""
    x, y = np.meshgrid(np.arange(-m, m + 1), np.arange(-m, m + 1))
    keep = x**2 + y**2 <= m**2
    x, y = x[keep], y[keep]
    matrix = 2 * g[abs(x[:, None] - x), abs(y[:, None] - y)]
    return 1 / np.linalg.solve(matrix, np.ones(len(x))).sum()


disc = {m: lattice_disc(m) for m in (4, 8, 16)}
disc_error = [abs(4 * m * disc[m] - 1) for m in disc]
assert disc_error[2] < disc_error[1] < disc_error[0]
assert disc_error[2] < 0.04
# For a small disc (radius L/5) centred in this box, the wall effect found
# for a point source still serves; the error grows with the disc radius,
# and can be larger for other wall shapes
disc_box = box_resistance(20, "vertex", contact_radius=4)
disc_box_predicted = disc[4] - 2 * wall_coefficient / 20
assert abs(disc_box - disc_box_predicted) < 2e-4

# ---- Silver contact spot: rough inputs, lengths in nm, results in mOhm ----
# All meshes here have nodes on the insulating surface; the one-node values
# and the spacing of accidental agreement differ for the half-cell offset.
rho_si = 1.6e-8
rho = rho_si * 1e9 * 1e3               # mOhm nm
a, L, current, T0 = 1000.0, 20000.0, 1.0, 300.0
side_resistance = rho / (4 * a)
pair_resistance = 2 * side_resistance
limit_in_box = side_resistance - 2 * wall_coefficient * rho / L
raw, corrected = {}, {}
for N, value in vertex.items():
    h = L / N
    raw[h] = value * rho / h
    corrected[h] = raw[h] - 2 * g0 * rho / h + side_resistance
    assert abs(corrected[h] / limit_in_box - 1) < 2e-3
assert raw[1000.0] / raw[2000.0] > 1.9
probe = 4000.0
transfer = {h: 2 * g[int(probe / h), 0] * rho / h
            for h in (2000.0, 1000.0, 500.0, 250.0)}
transfer_limit = rho / (2 * pi * probe)
assert abs(transfer[250.0] / transfer_limit - 1) < 0.002

# ---- Neglected ballistic resistance, free electrons, one per atom ----
cell_nm = 0.409
density = 4 / (cell_nm * 1e-9) ** 3
k_fermi = (3 * pi**2 * density) ** (1 / 3)
rho_path = const.hbar * k_fermi / (density * const.e**2)
mean_free_path = rho_path / rho_si * 1e9
area = pi * (a * 1e-9) ** 2
sharvin = 4 * rho_path / (3 * area) * 1e3
reach = k_fermi * np.sqrt(area) / pi
modes = np.floor(np.sqrt(reach**2 - np.arange(1, int(reach) + 1)**2)).sum()
sharvin_modes = const.h / (2 * const.e**2 * modes) * 1e3
assert abs(sharvin / sharvin_modes - 1) < 2e-3


# ---- Neglected self-heating: rho proportional to T, Wiedemann-Franz ----
def heating(k, cells=400):
    """Solve T'' = -k^2 T from contact (no heat flow) to cold end (T=1).
    Returns maximum T/T0 and resistance relative to the cold value."""
    ds = 1 / cells
    A = (2 * np.eye(cells) - np.eye(cells, k=1) - np.eye(cells, k=-1))
    A[0, 0], A[-1, -1] = 1.0, 3.0
    A -= (k * ds) ** 2 * np.eye(cells)
    source = np.zeros(cells)
    source[-1] = 2.0
    T = np.linalg.solve(A, source)
    return (9 * T[0] - T[1]) / 8, T.mean()


hot, factor = heating(0.8)
assert abs(hot**2 - 1 - (0.8 * factor) ** 2) < 1e-4
lorenz = pi**2 / 3 * (const.k / const.e) ** 2
drive = current * side_resistance * 1e-3 / (np.sqrt(lorenz) * T0)
hot, factor = heating(drive)
assert abs(hot**2 - 1 - (drive * factor) ** 2) < 1e-6
interface_limit = pair_resistance * 1e-3 * area * 1e4

# ---- Output ----
print(f"g0, Green function at the node: {g0:.6f} (units rho/h)")
print(f"g0 from Kirchhoff boxes: {g0_kirchhoff:.6f} (units rho/h)")
print(f"g at nearest neighbour: {g1:.6f} (units rho/h)")
print(f"Equivalent sphere, bulk node: {1/(4*pi*g0):.4f} h")
print(f"Axis far-field coefficient at 20 h: {axis_coefficient:.4f}")
print(f"Rock-salt Madelung sum: {madelung:.5f}")
print(f"Wall coefficient, images: {wall_coefficient:.5f} (rho/L)")
print(f"Wall coefficient, Kirchhoff: {wall_kirchhoff:.5f} (rho/L)")
print(f"Surface node, nodes on surface: {surface_vertex:.5f} rho/h")
print(f"Surface node, half-cell offset: {surface_cell:.5f} rho/h")
print(f"Equivalent disc, nodes on surface: {1/(8*g0):.4f} h")
print(f"Equivalent disc, half-cell offset: {1/(4*(g0+g1)):.4f} h")
print(f"Disc of 4 h in box, Kirchhoff: {disc_box:.5f} rho/h")
print(f"Disc of 4 h in box, predicted: {disc_box_predicted:.5f} rho/h")
print(f"Silver resistivity (rough input): {rho_si*1e8:.1f} uOhm cm")
print(f"Contact radius: {a:.0f} nm; box half-width: {L:.0f} nm")
print(f"Disc resistance, one side: {side_resistance:.3f} mOhm")
print(f"Disc resistance, both sides: {pair_resistance:.3f} mOhm")
print(f"One side in box, continuum: {limit_in_box:.4f} mOhm")
for h in raw:
    print(f"Box, h={h:.0f} nm: one node {raw[h]:.4f} mOhm, "
          f"corrected {corrected[h]:.4f} mOhm")
print(f"Spacing of accidental agreement, nodes on surface: {8*g0*a:.0f} nm")
for m in disc:
    print(f"No box, h={a/m:.1f} nm: resolved disc {disc[m]*rho*m/a:.4f}"
          f" mOhm, one node {2*g0*rho*m/a:.2f} mOhm")
print(f"Resolved disc, last mesh shift: "
      f"{(disc[16]*16-disc[8]*8)*rho/a:.4f} mOhm")
for h in transfer:
    print(f"Potential/current at {probe:.0f} nm, h={h:.0f} nm: "
          f"{transfer[h]:.5f} mOhm")
print(f"Same, continuum: {transfer_limit:.5f} mOhm")
print(f"Silver lattice constant (rough input): {cell_nm:.3f} nm")
print(f"Mean free path, free electrons: {mean_free_path:.1f} nm")
print(f"Sharvin resistance: {sharvin:.3f} mOhm")
print(f"Sharvin from mode count: {sharvin_modes:.3f} mOhm")
print(f"Sharvin / both-sides resistance: "
      f"{100*sharvin/pair_resistance:.1f} %")
print(f"Current: {current:.1f} A; bath temperature: {T0:.0f} K")
print(f"Voltage across contact: "
      f"{current*pair_resistance*factor:.3f} mV")
print(f"Peak temperature rise: {T0*(hot-1):.2f} K")
print(f"Resistance rise by heating: {100*(factor-1):.2f} %")
print(f"Interface resistivity equal to constriction: "
      f"{interface_limit:.2e} Ohm cm2")
print("success")
```

Running it gives:

```
g0, Green function at the node: 0.252731 (units rho/h)
g0 from Kirchhoff boxes: 0.252742 (units rho/h)
g at nearest neighbour: 0.086064 (units rho/h)
Equivalent sphere, bulk node: 0.3149 h
Axis far-field coefficient at 20 h: 0.2518
Rock-salt Madelung sum: 1.74756
Wall coefficient, images: 0.06953 (rho/L)
Wall coefficient, Kirchhoff: 0.06957 (rho/L)
Surface node, nodes on surface: 0.50548 rho/h
Surface node, half-cell offset: 0.33872 rho/h
Equivalent disc, nodes on surface: 0.4946 h
Equivalent disc, half-cell offset: 0.7379 h
Disc of 4 h in box, Kirchhoff: 0.05655 rho/h
Disc of 4 h in box, predicted: 0.05655 rho/h
Silver resistivity (rough input): 1.6 uOhm cm
Contact radius: 1000 nm; box half-width: 20000 nm
Disc resistance, one side: 4.000 mOhm
Disc resistance, both sides: 8.000 mOhm
One side in box, continuum: 3.8887 mOhm
Box, h=4000 nm: one node 1.9096 mOhm, corrected 3.8878 mOhm
Box, h=2000 nm: one node 3.9322 mOhm, corrected 3.8885 mOhm
Box, h=1000 nm: one node 7.9761 mOhm, corrected 3.8887 mOhm
Spacing of accidental agreement, nodes on surface: 2022 nm
No box, h=250.0 nm: resolved disc 4.0643 mOhm, one node 32.35 mOhm
No box, h=125.0 nm: resolved disc 4.0550 mOhm, one node 64.70 mOhm
No box, h=62.5 nm: resolved disc 4.0297 mOhm, one node 129.40 mOhm
Resolved disc, last mesh shift: -0.0253 mOhm
Potential/current at 4000 nm, h=2000 nm: 0.68623 mOhm
Potential/current at 4000 nm, h=1000 nm: 0.64924 mOhm
Potential/current at 4000 nm, h=500 nm: 0.63924 mOhm
Potential/current at 4000 nm, h=250 nm: 0.63725 mOhm
Same, continuum: 0.63662 mOhm
Silver lattice constant (rough input): 0.409 nm
Mean free path, free electrons: 52.7 nm
Sharvin resistance: 0.358 mOhm
Sharvin from mode count: 0.358 mOhm
Sharvin / both-sides resistance: 4.5 %
Current: 1.0 A; bath temperature: 300 K
Voltage across contact: 8.019 mV
Peak temperature rise: 1.09 K
Resistance rise by heating: 0.24 %
Interface resistivity equal to constriction: 2.51e-10 Ohm cm2
success
```
